# Assigning shell numbers to donor-acceptor lines in cubic SiC

## The decision

A low-temperature luminescence spectrum shows a series of sharp donor-acceptor lines, and a shell number must be written beside the first one. Everything extracted afterwards depends on that integer. In the synthetic cubic-SiC spectrum below, starting the count one shell too low changes the fitted permittivity from 9.70 to 10.05. Starting one shell too high gives 9.38. The photon energy at infinite separation moves by about 1.5 meV, and the sum of the donor and acceptor binding energies inherits that error.

The scheme tries every plausible first shell, solves a linear least-squares problem for each, and keeps the smallest residual. The risk of a wrong start from noise can be computed for the series at hand; the error from short-range interactions needs a physical model.

## Energy of a line

Take as zero the crystal with an ionized donor and an ionized acceptor infinitely far apart. Creating a free electron and a free hole costs the gap $E_g$. Binding the electron to the donor releases $E_D$, and binding the hole to the acceptor releases $E_A$. If the two neutral centres, a distance $R$ apart, interact with energy $J(R)$, the initial state has energy

$$E_i=E_g-E_D-E_A+J(R).$$

After recombination the centres carry charges $+e$ and $-e$. Treated as point charges, they have

$$E_f=-\frac{C}{R},\qquad C=\frac{e^2}{4\pi\varepsilon_0\varepsilon}.$$

The static relative permittivity $\varepsilon$ enters because in a zero-phonon transition the final lattice is relaxed around two fixed ions. Subtracting,

$$h\nu(R)=E_i-E_f=E_\infty+\frac{C}{R}+J(R),\qquad E_\infty=E_g-E_D-E_A.$$

The final attraction lowers the final state, so close pairs emit at higher energy. The basic scheme sets $J=0$; a later section examines that choice.

## Allowed distances

Let $a$ be the cubic lattice constant. If both impurities occupy the same sublattice, their separation is $(a/2)(h,k,l)$ with integers whose sum is even. An integer and its square have the same parity, so $h^2+k^2+l^2$ is also even. Calling it $2m$,

$$R_m^2=\frac{a^2m}{2}\qquad\text{(same sublattice)}.$$

By the three-square theorem, a positive integer fails to be a sum of three squares exactly when it has the form $4^t(8q+7)$, with integers $t,q\ge0$. Since $2m$ is even, $t\ge1$. Dividing by two and setting $p=t-1$ gives the missing shells $m=4^p(16q+14)$, that is 14, 30, 46, 56 and so on.

If the donor is on carbon and the acceptor on silicon, the separation is $(a/4)(x,y,z)$. With a suitable choice of axes $x=1+2h$, $y=1+2k$, $z=1+2l$, where $h+k+l$ is even. All three numbers are odd, and their sum is 3 modulo 4. An odd square is 1 modulo 8, so $x^2+y^2+z^2$ is 3 modulo 8 and can be written $8m-5$:

$$R_m^2=\frac{a^2(8m-5)}{16}\qquad\text{(opposite sublattices)}.$$

No shell is missing here. The number $8m-5$ is not of the excluded form, so it is a sum of three squares. Squares are 0, 1 or 4 modulo 8, and three of them give 3 only as $1+1+1$, so all three integers are odd. If their sum is 1 modulo 4, reversing the sign of one of them changes the sum by twice an odd number and makes it 3 modulo 4. Enumeration of lattice vectors confirmed both lists up to $m=220$.

## One trial

Let $y_j$, $j=0,\dots,N-1$, be the line energies in descending order. For a trial first shell $s$, set $u_j=1/R_{s+j}$ on the opposite-sublattice list. With equal line-centre errors, minimize

$$S=\sum_j(y_j-E_\infty-Cu_j)^2.$$

Setting $\partial S/\partial E_\infty=0$ gives $E_\infty=\bar y-C\bar u$, where bars are averages over the lines. Inserting this, and then setting $\partial S/\partial C=0$, gives

$$C=\frac{\sum_j(u_j-\bar u)(y_j-\bar y)}{U},\qquad U=\sum_j(u_j-\bar u)^2.$$

For independent errors of standard deviation $\sigma$, the numerator has variance $\sigma^2U$, so $\mathrm{var}\,C=\sigma^2/U$. Because $\sum_j(u_j-\bar u)=0$, the errors of $\bar y$ and $C$ are uncorrelated, and

$$\mathrm{var}\,E_\infty=\sigma^2\left(\frac1N+\frac{\bar u^2}{U}\right),\qquad \delta\varepsilon=\varepsilon\,\frac{\delta C}{C}.$$

The last relation follows from $\varepsilon\propto1/C$. When $\sigma$ is unknown, $S/(N-2)$ estimates $\sigma^2$, since two parameters were fitted.

The lattice constant must be known. Changing $a$ multiplies every $u_j$ by a common factor, which $C$ absorbs, so the residual, the selected shell and $E_\infty$ do not change. The fit determines $C/a$, and $\varepsilon$ varies as $1/a$. A relative error of $10^{-3}$ in $a$ therefore shifts $\varepsilon$ by about 0.01.

## Pseudocode and cost

```
input: energies y (descending), a, trial starts
for each sublattice hypothesis:
    build the ordered list of existing shells
    for each trial start s:
        u[j] = 1 / R(shell number s+j in the list)
        solve for E_inf and C
        S = sum of squared explicit residuals
keep the hypothesis and start with smallest S
compare rms residual with line-centre error
compare S with S of both neighbouring starts
if the residual is too large:
    search jointly over start and missing line
repeat with a physical short-range column
report eps = e^2 / (4 pi eps0 C)
```

A trial costs $O(N)$ operations, and $T$ trials cost $O(TN)$. A direct search for one missing line has about $N$ gap positions per start and costs $O(TN^2)$. Moving the gap by one place changes the shell of one line, so updating the sums reduces this to $O(TN)$.

Residuals should be formed explicitly. For the 100 lines below, between 2124 and 2189 meV, $\sum y^2$ is about $4.6\times10^8$ meV², while the best $S$ below is $100\times0.0087^2\approx0.0076$ meV². Obtaining $S$ by subtracting uncentred sums would lose nearly 11 decimal digits, leaving about five in double precision. The updated sums of the gap search should therefore be built from centred energies, and the selected trial re-evaluated explicitly.

## Why the offset can be found

Differentiating $R^2=a^2(m/2-5/16)$ with respect to $m$ gives $2R\,dR/dm=a^2/2$. Hence

$$g(m)\equiv\frac{d}{dm}\frac{C}{R}=-\frac{C}{R^2}\,\frac{a^2}{4R}=-\frac{Ca^2}{4R^3}.$$

Suppose every line is assigned $\delta$ shells too high. To first order the true energy is $E(m)=E(m+\delta)-\delta g$. The first term is fitted perfectly by the trial columns. The second is partly absorbed by changes of $E_\infty$ and $C$, which is how a wrong start biases them. What remains is $-\delta g_\perp$, where $\perp$ denotes the part orthogonal to the columns 1 and $1/R$. A one-shell error thus leaves a residual norm $D\approx|g_\perp|$.

A narrow series shows what controls $D$. Put $u=1/R$ and $v=u-\bar u$. Then

$$u^3=\bar u^3+3\bar u^2v+3\bar uv^2+v^3.$$

The first two terms are absorbed by the fit, so the leading visible part is $3\bar uv^2$. If $u$ is spread evenly over $\bar u\pm h$, the averages of $v^2$ and $v^4$ are $h^2/3$ and $h^4/5$. After its mean is removed, $v^2$ has rms value $\sqrt{h^4/5-h^4/9}=2h^2/(3\sqrt5)$, and by symmetry it is already orthogonal to $v$. Therefore

$$D\approx\sqrt N\,\frac{Ca^2}{4}\,3\bar u\,\frac{2h^2}{3\sqrt5}=\frac{\sqrt N\,Ca^2\,\bar u\,h^2}{2\sqrt5}.$$

In this limit $D$ grows as $h^2$ at fixed $N$ and $\bar u$, and as $\sqrt N$ at fixed $h$ and $\bar u$. In a run of consecutive shells these cannot be varied separately: no line can be added within a fixed range, and extending the run raises $N$ and $h$ together.

## Probability of a wrong start

Let $n$ be the noise vector, and let $P_t$ and $P_w$ project out the columns of the true and wrong trials. The wrong trial leaves $d+P_wn$, where $d$ is its noiseless residual and $|d|=D$. Since $P_wd=d$,

$$S_w-S_t=D^2+2d\cdot n+n\cdot(P_w-P_t)n.$$

Neighbouring trials have nearly the same columns, so the last term is small. The product $d\cdot n$ is Gaussian with standard deviation $\sigma D$. The wrong start wins when $d\cdot n<-D^2/2$, with probability

$$p=\Phi\!\left(-\frac{D}{2\sigma}\right),$$

where $\Phi$ is the cumulative normal distribution. The residuals of the two neighbours are nearly opposite vectors, so their winning events exclude each other and the probabilities add. For a two-shell error $d$ doubles, and the noise component needed to beat the true start doubles as well. Those events are already contained in the one-shell events.

## Worked example

The inputs are $a=0.436$ nm, $\varepsilon=9.7$ and $E_\infty=2080$ meV. With $e^2/(4\pi\varepsilon_0)=1439.965$ meV nm,

$$C=\frac{1439.965}{9.7}=148.45\ \text{meV nm}.$$

The series has 100 lines, from opposite-sublattice shells 20 to 119, with Gaussian centre errors of 0.01 meV. The nearest pair has

$$R_{20}=0.436\sqrt{10-0.3125}=1.357\ \text{nm},$$

so its noiseless line lies at $2080+148.45/1.357=2189.4$ meV. The farthest pair is at 3.354 nm. The smallest line spacing, 0.188 meV, is large enough for the order of the lines to survive the noise.

With starts 1 to 60 tried, the neighbourhood of the minimum is:

| First shell | rms residual (meV) | $E_\infty$ (meV) | $\varepsilon$ |
|---:|---:|---:|---:|
| 19 | 0.142 | 2081.52 | 10.05 |
| 20 | 0.009 | 2080.00 | 9.70 |
| 21 | 0.136 | 2078.51 | 9.38 |

The selected fit gives $E_\infty=2080.002\pm0.003$ meV, or 2.080002 eV, and $\varepsilon=9.7006\pm0.0005$. These are statistical errors within the Coulomb model at fixed $a$. The best same-sublattice assignment has an rms residual of 0.243 meV and is rejected.

The noiseless one-shell misfit norms are 1.429 and 1.346 meV. Their mean, 1.388 meV, agrees with the derivative estimate $|g_\perp|=1.386$ meV. Dividing by $\sqrt{100}$ gives about 0.14 meV, the size of the neighbouring residuals in the table.

A short series is less secure. Keep the first 30 lines, shells 20 to 49, and raise the centre error to 0.10 meV. Now $1/R$ runs from 0.737 to 0.466 nm⁻¹, with midpoint 0.602 and half-width 0.135 nm⁻¹. Taking these for $\bar u$ and $h$, as for an even spread, the narrow-series formula gives $D\approx0.38$ meV; the computed norms are 0.411 and 0.382 meV. Consequently

$$p\approx\Phi(-2.05)+\Phi(-1.91)\approx0.048.$$

In 10,000 synthetic short spectra the fraction assigned wrongly was also 0.048. About one such spectrum in twenty would receive a wrong first shell even though the Coulomb law holds for it.

## A line that was not seen

The scan assumes consecutive shells. When shell 70 was deleted from the long series, the plain scan still chose first shell 20, but $\varepsilon$ fell to 9.64 and the rms residual rose to 0.105 meV, about ten times the centre error. A correct first number therefore does not guarantee correct parameters. Nor does the first number always survive: deleting instead a line between about shells 24 and 45 moves the start of the plain scan down by one or two shells.

The joint search over start and gap position recovered first shell 20 and missing shell 70, and the residual returned to 0.009 meV. This search allows for one interior gap. More gaps need a larger search, and each added freedom weakens the evidence for a given assignment.

## Smooth errors imitate a shell shift

Suppose the line energies contain an unmodelled smooth term $c(R)$. With trial displacement $\delta$ the residual is approximately $c_\perp-\delta g_\perp$. Minimizing its squared norm gives

$$\delta=\frac{c_\perp\cdot g_\perp}{|g_\perp|^2}.$$

The integer choice changes near $|\delta|=1/2$. For $c=-A(R_{20}/R)^6$ in the long series, this first-order estimate puts the change at $A\approx0.77$ meV. In noiseless spectra, 0.7 times this amplitude left the start unchanged, and 1.3 times it moved the start by one shell. A correction below 1 meV at the nearest pair, whose Coulomb shift is 109 meV, can thus decide the assignment.

A physical example of a smooth term is the first-order interaction of the neutral centres. Model both as hydrogenic, with orbit radii $a_D=1.4$ nm and $a_A=0.5$ nm. The neutral donor gives a positive test charge the energy

$$W(r)=C\left(\frac1r+\frac1{a_D}\right)e^{-2r/a_D}.$$

To verify this, differentiate $rW$ twice and divide by $r$. The result is $4Ce^{-2r/a_D}/a_D^3=4\pi C|\psi_D|^2$, the source required by the negative electron cloud. Near the origin $W$ tends to the core term $C/r$. The acceptor consists of a positive hole cloud around a negative core, so

$$J(R)=\int|\psi_A|^2\,W\,d^3r-W(R).$$

For a sphere of radius $s$ around the acceptor, the distance $t$ to the donor obeys $t^2=R^2+s^2-2Rs\cos\theta$, hence $t\,dt=Rs\sin\theta\,d\theta$. The average of $W$ over the sphere is therefore $(2Rs)^{-1}\int_{|R-s|}^{R+s}tW(t)\,dt$, and one radial integral remains. It gives $J=1.96$ meV at the nearest pair and 0.25 meV at the farthest.

Adding this $J$ to the noisy lines produced three different outcomes:

| Fit | First shell | rms (meV) | $\varepsilon$ |
|---|---:|---:|---:|
| Coulomb | 21 | 0.079 | 9.05 |
| with $R^{-6}$ column | 19 | 0.019 | 9.46 |
| with $J(R)$ column | 20 | 0.009 | 9.70 |

The middle row is the most deceptive. Its residual is only about twice the true centre error, so a user who believed the error to be 0.02 meV would accept it, with a wrong shell and a permittivity 2.5% too low. A flexible column of the wrong shape can improve the fit without correcting the assignment. The last row succeeds with a column whose shape is known; its fitted amplitude is 0.989 against a true value of 1. In a real crystal that shape is itself uncertain.

## Application to real cubic SiC

The values of $a$, $\varepsilon$ and $E_\infty$ are rough values for cubic SiC with a shallow donor on carbon, such as nitrogen, and an acceptor on silicon, such as aluminium. The acceptor radius is only illustrative: $a_A=0.5$ nm gives a hydrogenic binding of 148 meV, whereas a gap near 2.4 eV and the chosen $E_\infty$ require roughly 260 meV, hence a more compact acceptor and a different $J$. A centre error of 0.01 meV and a complete run of 100 resolved shells are favourable assumptions. The assumption most at risk is $J=0$: the nearest pair, at 1.36 nm, lies inside the 1.4 nm donor orbit. With the first-order $J$ above as the only correction, neglecting it lowers $\varepsilon$ by 6.7%, far more than the statistical error. About half of this comes from the one-shell shift that the neglect causes. With the compact radius $a_A=0.285$ nm that matches a 260 meV binding, the first-order $J$ leaves the start at 20 and lowers $\varepsilon$ by 1.7%. This shows the sensitivity of the fit, not the size or sign of the error in a real crystal.

Mutual polarization of the neutral centres adds an attraction. London's estimate is

$$-\frac32\,\frac{B_DB_A}{B_D+B_A}\,\frac{\alpha_D\alpha_A}{R^6},\qquad B=\frac{C}{2a_{D,A}},\quad \alpha=4.5\,a_{D,A}^3,$$

with each centre's own radius in its $B$ and $\alpha$. At the farthest pair its magnitude is 0.29 meV, comparable to $J$ there and opposite in sign. That pair is only 2.4 donor radii apart, so the value is an order of magnitude. Extrapolated to the nearest pair it would be about 65 meV, more than the hydrogenic donor binding of 53 meV. That pair lies inside the donor orbit, where an expansion for large distances does not apply. For close pairs this attraction must be calculated without the expansion; within this hydrogenic model it exceeds the first-order $J$ at the nearest pair and reverses the sign of the total correction. A variational treatment of electron and hole together gives a total near $-5$ meV there ($-4.5$ and $-4.9$ meV in two basis sizes, not yet converged) and within about 0.03 meV of zero at the farthest pair; a Coulomb fit to lines carrying this total correction starts several shells too high. The first-order $J$ used above is thus a test shape, not the leading correction for close pairs.

Charged impurities broaden the lines. At a density of $10^{14}$ cm⁻³ the mean distance to the nearest one is $d=119$ nm. Its field acts on the final-state dipole $eR$ with an energy scale $CR/d^2=0.035$ meV for the farthest pair. Since $d^{-2}$ grows as the two-thirds power of density, this scale reaches the smallest line spacing at $1.25\times10^{15}$ cm⁻³. Low temperature is also required: at 300 K, $k_BT=25.9$ meV is about half the donor binding energy.

The model omits the splitting of one shell into inequivalent sites by local multipole fields, as well as the central-cell and valley structure of the donor and the band structure of the acceptor. If a shell splits visibly, its components must be grouped before counting. An assignment is defensible when the residual matches an independently measured line-centre error, both neighbouring starts are excluded by a large $D/2\sigma$, and the chosen shell survives physically motivated changes in the short-range column and removal of the closest pairs. Here $D$ must be recomputed for the columns and lines actually fitted, because a short-range column absorbs part of the one-shell misfit and removing lines shortens the series. If the shell changes while $D/2\sigma$ is still large, either the short-range model or the assumption of consecutive lines is suspect, since an unseen line can also make the shell change. If $D/2\sigma$ has become small, the remaining lines cannot decide. In neither case does a small formal error of $\varepsilon$ support the shell numbers. The full values for the worked example and the two tables are in the numerical output.

## Calculated quantities

```
e^2/(4 pi eps0) = 1439.965 meV nm; C = 148.450 meV nm
Inputs: a = 0.436 nm, eps = 9.7, E_inf = 2080.0 meV
Lines: 100, shells 20 to 119, centre error 0.01 meV
Pair distances: 1.3570 to 3.3543 nm
First and last line: 2189.393, 2124.236 meV
Smallest line spacing: 0.1881 meV
Same-sublattice gaps below m = 100: [14, 30, 46, 56, 62, 78, 94]
Trial: first shell 18, rms 0.2942 meV, E_inf 2083.068 meV, eps 10.4201
Trial: first shell 19, rms 0.1423 meV, E_inf 2081.522 meV, eps 10.0469
Trial: first shell 20, rms 0.0087 meV, E_inf 2080.002 meV, eps 9.7006
Trial: first shell 21, rms 0.1358 meV, E_inf 2078.506 meV, eps 9.3780
Trial: first shell 22, rms 0.2628 meV, E_inf 2077.030 meV, eps 9.0767
Best same-sublattice trial: first m 21, rms 0.2432 meV, eps 9.3993
Selected first shell: 20
E_inf = 2080.0021 +/- 0.0034 meV = 2.080002 eV
eps = 9.70059 +/- 0.00051
One-shell misfit norm, start -1 and +1: 1.4292, 1.3464 meV
Same norm from the derivative: 1.3864 meV
Short series: 30 lines, error 0.10 meV
Short-series misfit norms: 0.4105, 0.3818 meV
Wrong assignment: formula 0.0482, sampled 0.0475
Lost shell 70, plain scan: first shell 20, rms 0.1052 meV, eps 9.6425
Gap search: first shell 20, lost shell 70, rms 0.0087 meV
R^-6 term at nearest pair that shifts offset: 0.7726 meV
Orbit radii: donor 1.4 nm, acceptor 0.5 nm
Overlap energy, nearest and farthest pair: 1.9575, 0.2497 meV
With overlap, Coulomb fit: first shell 21, rms 0.0791 meV, E_inf 2077.118 meV, eps 9.0510
With overlap, R^-6 column: first shell 19, rms 0.0186 meV, E_inf 2078.900 meV, eps 9.4586
With overlap, right-shape column: first shell 20, rms 0.0086 meV, E_inf 2079.987 meV, eps 9.6966
Right-shape column amplitude (true 1): 0.9887
London attraction at farthest pair: 0.2858 meV
Charged impurities 1.0e+14 cm^-3: mean nearest distance 119.3 nm, shift scale 0.0350 meV
Shift scale equals smallest spacing at 1.25e+15 cm^-3
Hydrogenic donor binding 53.0 meV; kT at 300 K 25.9 meV
```
